**Kubo conductance equals the Landauer trace for every cross-section**

The program tests that 2e²πħ Tr[J_P D J_Q D] equals (2e²/h) Tr[Γ_L G Γ_R G†]. Here J_P = (i/ħ)[H,P] is the particle current through the cross-section P, D = δ(E−H), G is the retarded Green function of the finite region, and Γ_L, Γ_R come from the lead self-energies. For a disordered strip, with and without magnetic phases, it asserts that the Kubo traces of 64 pairs of straight, jagged and randomly weighted cuts agree with the transmission found by matching scattering waves. It also asserts the intermediate trace identities, the agreement for cuts inside the leads, and the disagreement for a cut through half the width. A closed chain of 600 sites, with initial occupations smeared over about two level spacings and evolved in real time after a small voltage step, must carry the predicted current within 3 % before reflections return, and almost none on long average. For a model silicide contact to n-type silicon, cuts in the metal, the barrier and the bulk all give 0.586 µS for the normal-incidence mode, and the contact resistivity is 1.1 × 10⁻⁷ Ω cm². The last lines of output give the factors by which simple models of temperature, image force, band structure and other neglected effects change that resistivity. They are not all realistic effect sizes: the two-band form overstates the effect of silicon's band structure, the Thomas-Fermi approximation overstates that of the electron tail, and the factor for anisotropic valleys includes a change of the metal's mass.

## Numerical verification

```python
# Result under test: for noninteracting electrons on a lattice with two
# infinite leads, the zero-temperature Kubo conductance
#     2 e^2 pi hbar Tr[J_P D J_Q D],   D = delta(E - H),
# equals (2 e^2/h) Tr[Gamma_L G Gamma_R G^dagger] for all cross-sections P, Q.
# J_P = (i/hbar)[H, P]; P is a site function, 0 at the left lead, 1 at the right.
# G is the retarded Green function of the finite region, Sigma_L and Sigma_R
# are lead self-energies, Gamma = i(Sigma - Sigma^dagger).
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, h = sc.e, sc.hbar, sc.h
hbar_ev = hbar / e
G0 = 2 * e**2 / h                                  # siemens, both spins
rng = np.random.default_rng(7)


def dag(M):
    return M.conj().T


def current(H, w):
    """Particle current operator (i/hbar)[H, w] in 1/s for site function w."""
    return 1j / hbar_ev * H * (w[None, :] - w[:, None])


def kubo(JP, JQ, G):
    """Kubo conductance in siemens; G in 1/eV, currents in 1/s."""
    D = 1j * (G - dag(G)) / (2 * np.pi * e)        # delta(E-H) in 1/joule
    return (2 * e**2 * np.pi * hbar * np.trace(JP @ D @ JQ @ D)).real


# ---------- disordered strip: Kubo traces against scattering amplitudes ----------
NY, HOP, E_STRIP = 4, 1.0, -0.7
n = np.arange(1, NY + 1)
chi = np.sqrt(2 / (NY + 1)) * np.sin(np.pi * np.outer(n, n) / (NY + 1))
mode_energy = -2 * HOP * np.cos(np.pi * n / (NY + 1))
y = -(E_STRIP - mode_energy) / HOP
is_open = np.abs(y) < 2
root = np.sqrt(np.abs(y**2 - 4))
lam = np.where(is_open, (y + 1j * root) / 2, (y - np.sign(y) * root) / 2)


def strip_hamiltonian(onsite, phase):
    nx = onsite.shape[0]
    H = np.diag(onsite.ravel()).astype(complex)
    for ix in range(nx):
        for iy in range(NY):
            i = ix * NY + iy
            if iy + 1 < NY:
                H[i, i + 1] = H[i + 1, i] = -HOP
            if ix + 1 < nx:
                H[i, i + NY] = -HOP * np.exp(1j * phase[ix, iy])
                H[i + NY, i] = np.conj(H[i, i + NY])
    return H


def strip_green(H):
    sigma = chi @ np.diag(-HOP * lam) @ chi.T
    SL, SR = np.zeros_like(H), np.zeros_like(H)
    SL[:NY, :NY] = sigma
    SR[-NY:, -NY:] = sigma
    G = np.linalg.inv(E_STRIP * np.eye(len(H)) - H - SL - SR)
    return G, 1j * (SL - dag(SL)), 1j * (SR - dag(SR))


def scattering_transmission(H):
    """Match incoming, reflected and transmitted lead waves; sum probabilities."""
    N = len(H)
    M = np.zeros((N + 2 * NY, N + 2 * NY), complex)
    rhs = np.zeros((N + 2 * NY, NY), complex)
    r, c, t = slice(0, NY), slice(NY, NY + N), slice(NY + N, None)
    first, last = slice(NY, 2 * NY), slice(N, N + NY)
    M[c, c] = E_STRIP * np.eye(N) - H
    M[r, r] = M[t, t] = np.diag(E_STRIP - mode_energy + HOP * lam)
    M[r, first] = M[t, last] = HOP * chi.T
    M[first, r] = M[last, t] = HOP * chi
    rhs[r] = -np.diag(E_STRIP - mode_energy + HOP / lam)
    rhs[first] = -HOP * chi
    amp = np.linalg.solve(M, rhs)
    v = lam.imag[is_open]
    pick = np.ix_(is_open, is_open)
    flux = v[:, None] / v[None, :]
    T = np.sum(np.abs(amp[t][pick])**2 * flux)
    R = np.sum(np.abs(amp[r][pick])**2 * flux)
    assert abs(T + R - is_open.sum()) < 1e-9
    return T


NX = 7
onsite = rng.uniform(-1, 1, (NX, NY))
random_phase = rng.uniform(-np.pi, np.pi, (NX - 1, NY))
print("STRIP: width %d sites, length %d sites, hopping %.1f eV, E = %.1f eV"
      % (NY, NX, HOP, E_STRIP))
print("open lead channels:", is_open.sum(), "of", NY)
for name, strength in (("real H", 0.0), ("random magnetic phases", 1.0)):
    H = strip_hamiltonian(onsite, strength * random_phase)
    G, GL, GR = strip_green(H)
    T_wave = scattering_transmission(H)
    T_LR = np.trace(GL @ G @ GR @ dag(G)).real
    T_RL = np.trace(GR @ G @ GL @ dag(G)).real
    A = 1j * (G - dag(G))
    assert np.allclose(A, G @ (GL + GR) @ dag(G), atol=1e-10)
    assert np.allclose(A, dag(G) @ (GL + GR) @ G, atol=1e-10)
    assert abs(T_LR - T_wave) < 1e-9 and abs(T_RL - T_wave) < 1e-9
    layer = np.repeat(np.arange(NX), NY)
    cuts = [(layer >= k).astype(float) for k in range(1, NX)]
    inner = (layer > 0) & (layer < NX - 1)
    jagged, smooth = cuts[2].copy(), cuts[2].copy()
    jagged[inner] = rng.integers(0, 2, inner.sum())
    smooth[inner] = rng.uniform(0, 1, inner.sum())
    cuts += [jagged, smooth]
    J = [current(H, w) for w in cuts]
    values = np.array([kubo(a, b, G) / G0 for a in J for b in J])
    assert np.max(np.abs(values - T_wave)) < 1e-9
    JP, JQ = J[0], J[-2]
    left = hbar_ev * np.trace(JP @ A @ JQ @ A)
    right = np.trace(GR @ (G @ JQ @ dag(G) - dag(G) @ JQ @ G))
    assert abs(left - right) < 1e-9 * abs(right)
    q_terms = (hbar_ev * np.trace(GR @ G @ JQ @ dag(G)),
               hbar_ev * np.trace(GR @ dag(G) @ JQ @ G))
    assert abs(q_terms[0] - T_wave) < 1e-9 and abs(q_terms[1] + T_wave) < 1e-9
    # the same scatterer with three lead layers added at each side
    H_big = strip_hamiltonian(np.pad(onsite, ((3, 3), (0, 0))),
                              np.pad(strength * random_phase, ((3, 3), (0, 0))))
    big_layer = np.repeat(np.arange(NX + 6), NY)
    G_big = strip_green(H_big)[0]
    far = kubo(current(H_big, (big_layer >= 2) * 1.0),
               current(H_big, (big_layer >= NX + 4) * 1.0), G_big) / G0
    assert abs(far - T_wave) < 1e-9
    # a cut that catches only half of the width is not a cross-section
    lower = np.tile(np.arange(NY) < NY // 2, NX)
    partial = kubo(J[2] * np.outer(lower, lower), J[2], G) / G0
    assert abs(partial - T_wave) > 0.05 * T_wave
    print(name + ": transmission from scattering waves %.8f" % T_wave)
    print("  Kubo/(2e^2/h), %d cut pairs: min %.8f max %.8f"
          % (len(values), values.min(), values.max()))
    print("  cuts inside the two leads %.8f; half-width cut %.4f" % (far, partial))


# ---------- chain tools ----------
def lead_sigma(E, V, t):
    x = (E - V - 2 * t) / (2 * t)
    return t * (x - 1j * np.sqrt(1 - x**2))


def chain_transmission(E, V, t):
    """Trace formula by recursion; V[0] and V[-1] continue into the leads."""
    SL, SR = lead_sigma(E, V[0], t), lead_sigma(E, V[-1], t)
    g = 1 / (E - V[0] - 2 * t - SL)
    product = g
    for v in V[1:-1]:
        g = 1 / (E - v - 2 * t - t**2 * g)
        product = product * t * g
    g = 1 / (E - V[-1] - 2 * t - SR - t**2 * g)
    product = product * t * g
    return 4 * SL.imag * SR.imag * np.abs(product)**2


# ---------- real-time response of a long closed chain (hopping = hbar = 1) ----------
# Occupations are smoothed over more than the level spacing: a sharp filling of
# discrete levels shifts the current by a fraction of order time * spacing / (pi * hbar).
L, mid, u, kT_chain, filled = 600, 300, 1e-3, 0.02, 210
site = np.arange(L)
H0 = np.diag(2.0 + 1.5 * (site == mid)) - np.eye(L, k=1) - np.eye(L, k=-1)
levels, states = np.linalg.eigh(H0)
fermi = (levels[filled - 1] + levels[filled]) / 2
spacing = (levels[filled + 9] - levels[filled - 11]) / 20
ev, U = np.linalg.eigh(H0 + np.diag(u * (site < mid)))
start = U.T @ states


def right_weight(time):
    """Probability right of the counting cut, for each initial eigenstate."""
    psi = U @ (np.exp(-1j * ev * time)[:, None] * start)
    return np.sum(np.abs(psi[site >= mid + 15])**2, axis=0)


rate = (right_weight(240) - right_weight(40)) / 200 * 2 * np.pi / u
slow_rate = (right_weight(1e5) - right_weight(0)) / 1e5 * 2 * np.pi / u
occupation_chain = expit((fermi - levels) / kT_chain)
plateau, long_mean = occupation_chain @ rate, occupation_chain @ slow_rate
V_chain = np.array([0, 1.5, 0])
T_chain = chain_transmission(fermi, V_chain, 1.0)
s = np.linspace(-20, 20, 2001)
window = 1 / (4 * np.cosh(s / 2)**2)
T_warm = np.sum(window * chain_transmission(fermi + kT_chain * s, V_chain, 1.0)) \
    * (s[1] - s[0])
print("CLOSED CHAIN after a voltage step, current in units of u/h per spin")
print("level spacing %.4f, kT %.4f (units of hopping)" % (spacing, kT_chain))
print("before end reflections %.4f; trace formula %.4f (thermal mean %.4f)"
      % (plateau, T_chain, T_warm))
print("sharp filling of %d and %d levels: %.4f and %.4f"
      % (filled, filled + 1, rate[:filled].sum(), rate[:filled + 1].sum()))
print("mean over very long time %.5f" % long_mean)
assert abs(T_warm - T_chain) < 0.01 * T_chain
# tolerance: finite chain and decaying switch-on ripples
assert abs(plateau - T_warm) < 0.03 * T_warm
assert abs(long_mean) < 0.05 * T_chain

# ---------- silicide contact to heavily doped n-type silicon (rough values) ----------
barrier, doping_cm3, mass, valleys = 0.6, 1e20, 0.32, 6
eps_r, metal_depth, gap_ev, a = 11.7, 5.0, 1.12, 0.05
m_long, m_trans = 0.92, 0.19
eps = eps_r * sc.epsilon_0
kin = hbar**2 / (2 * sc.m_e) / e * 1e18            # hbar^2/(2 m0), eV nm^2
N = doping_cm3 * 1e-21                             # per nm^3
curvature = e * doping_cm3 * 1e6 / eps * 1e-18     # volt per nm^2
depth0 = kin / mass * (3 * np.pi**2 * N / valleys)**(2 / 3)
N_METAL = 20


def profile(depth, image=False, gap=False, tail=False, metal=metal_depth):
    """Band edge relative to the Fermi energy on metal and semiconductor sites."""
    width = np.sqrt(2 * (barrier + depth) / curvature)
    z = (np.arange(int((width + 3) / a)) + 0.5) * a
    V = -depth + (barrier + depth) * np.clip(1 - z / width, 0, None)**2
    if tail:                                       # Thomas-Fermi electrons
        def slope(_, v):
            v = np.maximum(v, -depth)
            s = v + depth - 0.4 * depth * (1 - (np.maximum(-v, 0) / depth)**2.5)
            return -np.sqrt(2 * curvature * np.maximum(s, 0))
        V = solve_ivp(slope, (0, z[-1]), [barrier], t_eval=z,
                      rtol=1e-8, atol=1e-10).y[0]
        V[-1] = -depth
    if image:
        V = V - e / (16 * np.pi * eps) * 1e9 * (1 / z - 1 / z[-1])
        V = np.maximum(V, -metal)
    if gap:                                        # two-band evanescent waves
        V = np.where(V > 0, V - V**2 / gap_ev, V)
    z_all = np.concatenate([(np.arange(-N_METAL, 0) + 0.5) * a, z])
    return z_all, np.concatenate([np.full(N_METAL, -metal), V]), width


def resistivity(V, depth, mz=mass, md=mass, nv=valleys, kT=0.0):
    """Specific contact resistivity in ohm cm^2."""
    x, w = np.polynomial.legendre.leggauss(200)
    x, w = (x + 1) / 2, w / 2
    span = depth + (barrier + 20 * kT if kT else 0.0)
    E = -depth + span * x**2
    occupation = expit(-E / kT) if kT else 1.0
    integral = np.sum(w * 2 * x * span * occupation
                      * chain_transmission(E, V, kin / mz / a**2))
    return 1e-14 / (nv * G0 * md / (4 * np.pi * kin) * integral)


z, V, width = profile(depth0)
t = kin / mass / a**2
H = np.diag(V + 2 * t) - t * (np.eye(len(V), k=1) + np.eye(len(V), k=-1))


def chain_green(E):
    M = E * np.eye(len(V)) - H.astype(complex)
    M[0, 0] -= lead_sigma(E, V[0], t)
    M[-1, -1] -= lead_sigma(E, V[-1], t)
    return np.linalg.inv(M)


print("CONTACT inputs: barrier %.2f eV, doping %.1e cm^-3, mass %.2f m0, valleys %d"
      % (barrier, doping_cm3, mass, valleys))
print("permittivity %.1f, metal band depth %.1f eV, site spacing %.2f nm"
      % (eps_r, metal_depth, a))
print("hopping %.3f eV; Fermi energy above band edge %.4f eV" % (t, depth0))
print("depletion width %.3f nm; field at interface %.2f MV/cm"
      % (width, curvature * width * 10))

T_normal = chain_transmission(0.0, V, t)
k_semi, q_metal = np.sqrt(depth0 * mass / kin), np.sqrt(metal_depth * mass / kin)


def schroedinger(s, f):
    edge = -depth0 + (barrier + depth0) * (1 - s / width)**2
    return [f[1], mass / kin * edge * f[0]]


f = solve_ivp(schroedinger, (width, 0), [1 + 0j, 1j * k_semi],
              rtol=1e-10, atol=1e-12).y[:, -1]
T_cont = k_semi / q_metal / abs((f[0] + f[1] / (1j * q_metal)) / 2)**2
assert abs(T_cont / T_normal - 1) < 0.03           # second-order lattice error
print("normal-incidence transmission at E_F: lattice %.5e, continuum %.5e"
      % (T_normal, T_cont))
print("Landauer conductance of this one mode, both spins: %.6f uS"
      % (G0 * T_normal * 1e6))
G_chain = chain_green(0.0)
J_ref = current(H, (z > 0) * 1.0)
bending = np.where(z < 0, 0.0, (barrier - V) / (barrier + depth0))
trials = [("cut at %.1f nm" % c, (z > c) * 1.0) for c in (-0.5, 0.0, 1.5, 4.5)]
for label, w in trials + [("band-bending profile", bending)]:
    value = kubo(current(H, w), J_ref, G_chain)
    assert abs(value / (G0 * T_normal) - 1) < 1e-6
    print("  Kubo, %s: %.6f uS" % (label, value * 1e6))

rho = resistivity(V, depth0)
x, w = np.polynomial.legendre.leggauss(24)
x, w = (x + 1) / 2, w / 2
J_metal, J_bulk = current(H, (z > -0.5) * 1.0), current(H, (z > 4.5) * 1.0)
total = sum(wi * 2 * xi * depth0 * kubo(J_metal, J_bulk,
            chain_green(-depth0 + depth0 * xi**2)) for xi, wi in zip(x, w))
rho_kubo = 1e-14 / (valleys * mass / (4 * np.pi * kin) * total)
assert abs(rho_kubo / rho - 1) < 1e-4
side = 200.0                                       # periodic square contact, nm
k = 2 * np.pi * np.arange(-60, 61) / side
E_modes = -kin / mass * np.add.outer(k**2, k**2).ravel()
E_modes = E_modes[E_modes > -depth0]
rho_sum = side**2 * 1e-14 / (valleys * G0 * chain_transmission(E_modes, V, t).sum())
assert abs(rho_sum / rho - 1) < 0.01               # finite number of modes
rho_ideal = 1e-14 / (valleys * G0 * mass / (4 * np.pi * kin) * depth0)
print("contact resistivity, trace formula: %.4e ohm cm^2 = %.4f ohm um^2"
      % (rho, rho * 1e8))
print("same, Kubo with cuts at -0.5 and 4.5 nm: %.4e ohm cm^2" % rho_kubo)
print("same, sum over %d modes per valley, %.0f nm square: %.4e ohm cm^2"
      % (len(E_modes), side, rho_sum))
print("limit of unit transmission: %.4e ohm cm^2" % rho_ideal)

# ---------- neglected effects in simple models ----------
kT = sc.k * 300 / e


def density(depth):
    return valleys * (mass / kin)**1.5 / (2 * np.pi**2) * quad(
        lambda s: np.sqrt(s) * expit((depth - s) / kT), 0, 1.5, limit=200)[0]


depth_warm = brentq(lambda d: density(d) - N, -0.1, 0.3)
rho_warm = resistivity(profile(depth_warm)[1], depth_warm, kT=kT)
rho_image = resistivity(profile(depth0, image=True)[1], depth0)
rho_gap = resistivity(profile(depth0, gap=True)[1], depth0)
rho_tail = resistivity(profile(depth0, tail=True)[1], depth0)
rho_metal = resistivity(profile(depth0, metal=10.0)[1], depth0)
rho_three = resistivity(profile(depth0, image=True, gap=True, tail=True)[1], depth0)
g_two = 1 / resistivity(V, depth0, m_long, m_trans, 2)
g_four = 1 / resistivity(V, depth0, m_trans, np.sqrt(m_long * m_trans), 4)
rho_aniso = 1 / (g_two + g_four)
assert rho_image < rho and rho_gap < rho
E00 = e * hbar / 2 * np.sqrt(doping_cm3 * 1e6 / (mass * sc.m_e * eps)) / e
print("NEGLECTED EFFECTS: resistivity divided by the model value")
print("300 K (Fermi energy %.4f eV above edge): %.3f" % (depth_warm, rho_warm / rho))
print("image force: %.3f" % (rho_image / rho))
print("two-band evanescent waves, gap %.2f eV: %.3f" % (gap_ev, rho_gap / rho))
print("electron tail in depletion layer: %.3f" % (rho_tail / rho))
print("image force, two-band waves and tail together: %.3f" % (rho_three / rho))
print("anisotropic valleys (%.2f, %.2f m0), (100) face, metal mass changed too: %.3f"
      % (m_long, m_trans, rho_aniso / rho))
print("share of current in the four light-mass valleys: %.3f"
      % (g_four / (g_two + g_four)))
print("metal band depth 10 eV: %.3f" % (rho_metal / rho))
print("tunnelling energy E00 %.4f eV; kT at 300 K %.4f eV" % (E00, kT))
print("cube root of the volume per dopant %.2f nm, to compare with the depletion width"
      % (N**(-1 / 3)))
print("success")
```

Output:

```
STRIP: width 4 sites, length 7 sites, hopping 1.0 eV, E = -0.7 eV
open lead channels: 3 of 4
real H: transmission from scattering waves 1.11586982
  Kubo/(2e^2/h), 64 cut pairs: min 1.11586982 max 1.11586982
  cuts inside the two leads 1.11586982; half-width cut 0.7460
random magnetic phases: transmission from scattering waves 0.62890683
  Kubo/(2e^2/h), 64 cut pairs: min 0.62890683 max 0.62890683
  cuts inside the two leads 0.62890683; half-width cut 0.3743
CLOSED CHAIN after a voltage step, current in units of u/h per spin
level spacing 0.0093, kT 0.0200 (units of hopping)
before end reflections 0.5858; trace formula 0.5858 (thermal mean 0.5856)
sharp filling of 210 and 211 levels: 0.3798 and 0.8861
mean over very long time 0.00109
CONTACT inputs: barrier 0.60 eV, doping 1.0e+20 cm^-3, mass 0.32 m0, valleys 6
permittivity 11.7, metal band depth 5.0 eV, site spacing 0.05 nm
hopping 47.625 eV; Fermi energy above band edge 0.0744 eV
depletion width 2.953 nm; field at interface 4.57 MV/cm
normal-incidence transmission at E_F: lattice 7.56515e-03, continuum 7.64619e-03
Landauer conductance of this one mode, both spins: 0.586155 uS
  Kubo, cut at -0.5 nm: 0.586155 uS
  Kubo, cut at 0.0 nm: 0.586155 uS
  Kubo, cut at 1.5 nm: 0.586155 uS
  Kubo, cut at 4.5 nm: 0.586155 uS
  Kubo, band-bending profile: 0.586155 uS
contact resistivity, trace formula: 1.0907e-07 ohm cm^2 = 10.9071 ohm um^2
same, Kubo with cuts at -0.5 and 4.5 nm: 1.0907e-07 ohm cm^2
same, sum over 1993 modes per valley, 200 nm square: 1.0906e-07 ohm cm^2
limit of unit transmission: 4.3286e-10 ohm cm^2
NEGLECTED EFFECTS: resistivity divided by the model value
300 K (Fermi energy 0.0656 eV above edge): 0.760
image force: 0.572
two-band evanescent waves, gap 1.12 eV: 0.551
electron tail in depletion layer: 1.690
image force, two-band waves and tail together: 0.625
anisotropic valleys (0.92, 0.19 m0), (100) face, metal mass changed too: 0.312
share of current in the four light-mass valleys: 0.999
metal band depth 10 eV: 1.368
tunnelling energy E00 0.0960 eV; kT at 300 K 0.0259 eV
cube root of the volume per dopant 2.15 nm, to compare with the depletion width
success
```
